# Implied open-circuit voltage of a p-type silicon wafer: a numerical check

```python
"""Implied open-circuit voltage of a uniformly illuminated p-type wafer.

Result under test:  V = (kT/q) ln[(n0 + dn)(p0 + dn) / ni^2]
n0, p0 : dark electron and hole densities;  dn : excess pair density
ni     : intrinsic density;  V : quasi-Fermi splitting divided by q
Densities are in cm^-3, energies in eV, voltages in V, temperatures in K.
The independent road fills parabolic bands with Fermi-Dirac statistics,
solves neutrality, and inverts the band integrals for both Fermi levels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

K_EV = const.k / const.e
T0 = 300.0
DOPING = 1e16
EXCESS = 1e15
NI = 1e10

# Rough typical silicon values, used for checks and corrections only.
NC0, NV0 = 2.9e19, 2.7e19
GAP_SLOPE = -2.7e-4          # eV/K near room temperature
ACCEPTOR_LEVEL = 0.045       # eV above the valence band
ACCEPTOR_DEGENERACY = 4.0
REL_PERMITTIVITY = 11.7
WAFER_UM = 180.0
DIFFUSIVITY = 30.0           # cm^2/s
LIFETIME_US = 200.0
T_USE = 330.0

kt = K_EV * T0
GAP0 = kt * np.log(NC0 * NV0 / NI**2)


def dark_densities(ni):
    p0 = DOPING / 2 + np.sqrt(DOPING**2 / 4 + ni**2)
    return ni**2 / p0, p0


def implied_voltage(excess, ni=NI, temperature=T0):
    n0, p0 = dark_densities(ni)
    product = (n0 + excess) * (p0 + excess)
    return K_EV * temperature * np.log(product / ni**2)


# Midpoint quadrature in u, where u^2 is the kinetic energy over kT.
STEP = 0.02
U = (np.arange(450) + 0.5) * STEP


def band_filling(eta):
    """Carrier density divided by the effective density of states."""
    return 4 / np.sqrt(np.pi) * STEP * np.sum(U**2 / (1 + np.exp(U**2 - eta)))


def invert_filling(filling):
    return brentq(lambda eta: np.log(band_filling(eta) / filling),
                  -60, 5, xtol=1e-13)


def splitting(excess, temperature=T0, nc300=NC0, nv300=NV0, gap300=GAP0):
    """Quasi-Fermi splitting from band integrals and charge neutrality."""
    thermal = K_EV * temperature
    scale = (temperature / T0)**1.5
    nc, nv = nc300 * scale, nv300 * scale
    gap = gap300 + GAP_SLOPE * (temperature - T0)

    def electrons(level):
        return nc * band_filling((level - gap) / thermal)

    def holes(level):
        return nv * band_filling(-level / thermal)

    fermi = brentq(lambda e: np.log(holes(e) / (electrons(e) + DOPING)),
                   0, gap, xtol=1e-14)
    eta_n = invert_filling((electrons(fermi) + excess) / nc)
    eta_p = invert_filling((holes(fermi) + excess) / nv)
    return gap + thermal * (eta_n + eta_p)


def decay_profile(length, decay_length, cells=8000):
    """Solve u'' = u/decay_length^2 with u(0)=1 and u'(length)=0."""
    h = length / cells
    bands = np.zeros((3, cells))
    bands[0, 1:] = 1
    bands[1] = -(2 + (h / decay_length)**2)
    bands[2, :-1] = 1
    bands[2, cells - 2] = 2
    rhs = np.zeros(cells)
    rhs[0] = -1
    return h, np.concatenate(([1.0], solve_banded((1, 1), bands, rhs)))


# Main result, from near darkness to high injection.
n0, p0 = dark_densities(NI)
n, p = n0 + EXCESS, p0 + EXCESS
ratio = n * p / NI**2
voltage = implied_voltage(EXCESS)
full = splitting(EXCESS)
for trial in (1e3, 1e5, 1e10, 1e15, 1e17):
    # The allowance covers degeneracy, which the formula leaves out.
    assert abs(splitting(trial) - implied_voltage(trial)) < 1e-4
assert abs(full - voltage) < 1e-5
assert abs(voltage - 0.657) < 5e-4

# First degeneracy correction, and cancellation of the band densities.
degeneracy = kt * (n / NC0 + p / NV0) / np.sqrt(8)
assert abs((full - voltage) / degeneracy - 1) < 0.01
gap_doubled = kt * np.log(4 * NC0 * NV0 / NI**2)
doubled = splitting(EXCESS, nc300=2 * NC0, nv300=2 * NV0, gap300=gap_doubled)
assert abs(doubled - full) < 5e-6

# Sensitivity to the excess density.
log_slope = kt * (1 + EXCESS / (DOPING + EXCESS))
numeric = (splitting(EXCESS * np.exp(0.01))
           - splitting(EXCESS * np.exp(-0.01))) / 0.02
assert abs(numeric / log_slope - 1) < 1e-3
no_extra_holes = kt * np.log(n * p0 / NI**2)
shift_excess = implied_voltage(1.1 * EXCESS) - voltage
shift_ni = implied_voltage(EXCESS, ni=1.05 * NI) - voltage
assert abs(shift_ni / (-2 * kt * 0.05) - 1) < 0.03

# Temperature dependence at fixed excess density.
temp_slope = GAP_SLOPE + (voltage - GAP0) / T0 - 3 * K_EV
numeric = (splitting(EXCESS, T0 + 1) - splitting(EXCESS, T0 - 1)) / 2
assert abs(numeric - temp_slope) < 1e-6
gap_use = GAP0 + GAP_SLOPE * (T_USE - T0)
ni_use = (np.sqrt(NC0 * NV0) * (T_USE / T0)**1.5
          * np.exp(-gap_use / (2 * K_EV * T_USE)))
voltage_use = implied_voltage(EXCESS, ni_use, T_USE)
assert abs(splitting(EXCESS, T_USE) - voltage_use) < 1e-5

# Incomplete ionisation, with acceptors in equilibrium with the holes.
binding = ACCEPTOR_DEGENERACY * np.exp(ACCEPTOR_LEVEL / kt) / NV0
p_partial = brentq(lambda x: x - n - DOPING / (1 + binding * x), 1e15, 2e16)
ionised = 1 / (1 + binding * p_partial)
shift_ion = kt * np.log(p_partial / p)
assert abs(shift_ion / (-kt * binding * DOPING) - 1) < 0.03

# Gap narrowing by linear screening; lengths here are in metres.
eps = REL_PERMITTIVITY * const.epsilon_0
screen = np.sqrt(eps * const.k * T0 / (const.e**2 * (n + p) * 1e6))
narrowing = const.e / (4 * np.pi * eps * screen)
h, u = decay_profile(20 * screen, screen)
# The slope of r*potential at the charge is the induced potential there.
induced = (const.e / (4 * np.pi * eps)
           * (-3 * u[0] + 4 * u[1] - u[2]) / (2 * h))
# Charging a carrier slowly gives half of this; two carriers share the gap.
charge_fraction = np.linspace(0, 1, 101)
work = trapezoid(charge_fraction * induced, charge_fraction)
assert abs(-2 * work / narrowing - 1) < 1e-3
coupling = narrowing / kt
assert coupling < 0.3

# Nonuniform density: front generation and a passivated rear surface.
diff_um = np.sqrt(DIFFUSIVITY * LIFETIME_US * 1e-6) * 1e4
front_ratio = (WAFER_UM / diff_um) / np.tanh(WAFER_UM / diff_um)
h, u = decay_profile(WAFER_UM, diff_um)
assert abs(WAFER_UM / trapezoid(u, dx=h) / front_ratio - 1) < 1e-5
shift_front = implied_voltage(front_ratio * EXCESS) - voltage
assert narrowing > max(abs(shift_ion), abs(shift_front), degeneracy)


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Temperature", f"{T0:.0f}", "K")
show("Acceptor density", f"{DOPING:.1e}", "cm^-3")
show("Excess density", f"{EXCESS:.1e}", "cm^-3")
show("Intrinsic density", f"{NI:.1e}", "cm^-3")
show("Dark electron density n0", f"{n0:.3e}", "cm^-3")
show("Dark hole density p0", f"{p0:.3e}", "cm^-3")
show("Illuminated electron density n", f"{n:.3e}", "cm^-3")
show("Illuminated hole density p", f"{p:.3e}", "cm^-3")
show("Ratio np/ni^2", f"{ratio:.3e}")
show("Natural logarithm of ratio", f"{np.log(ratio):.4f}")
show("Thermal voltage kT/q", f"{kt * 1e3:.3f}", "mV")
show("Implied voltage", f"{voltage:.4f}", "V")
show("Implied voltage, converted", f"{voltage * 1e3:.1f}", "mV")
show("Splitting from band integrals", f"{full:.6f}", "V")
show("Formula to same digits", f"{voltage:.6f}", "V")
show("Voltage without excess holes", f"{no_extra_holes:.4f}", "V")
show("Loss from that omission", f"{(voltage-no_extra_holes)*1e3:.2f}", "mV")
show("Slope dV/d ln(excess)", f"{log_slope * 1e3:.2f}", "mV")
show("Shift for excess +10 percent", f"{shift_excess * 1e3:+.2f}", "mV")
show("Shift for ni +5 percent", f"{shift_ni * 1e3:+.2f}", "mV")
show("Rough Nc at 300 K", f"{NC0:.1e}", "cm^-3")
show("Rough Nv at 300 K", f"{NV0:.1e}", "cm^-3")
show("Gap implied by ni, Nc, Nv", f"{GAP0:.3f}", "eV")
show("Rough gap slope", f"{GAP_SLOPE * 1e3:.2f}", "meV/K")
show("Voltage slope dV/dT", f"{temp_slope * 1e3:.2f}", "mV/K")
show("Temperature of use", f"{T_USE:.0f}", "K")
show("Intrinsic density in use", f"{ni_use:.2e}", "cm^-3")
show("Implied voltage in use", f"{voltage_use:.3f}", "V")
show("Degeneracy shift", f"{degeneracy * 1e3:+.4f}", "mV")
show("Rough acceptor level", f"{ACCEPTOR_LEVEL * 1e3:.0f}", "meV")
show("Acceptor level degeneracy", f"{ACCEPTOR_DEGENERACY:.0f}")
show("Ionised acceptor fraction", f"{ionised:.4f}")
show("Incomplete-ionisation shift", f"{shift_ion * 1e3:+.2f}", "mV")
show("Rough relative permittivity", f"{REL_PERMITTIVITY:.1f}")
show("Screening length", f"{screen * 1e9:.1f}", "nm")
show("Gap narrowing over kT", f"{coupling:.3f}")
show("Gap-narrowing shift (estimate)", f"{-narrowing * 1e3:+.1f}", "mV")
show("Rough wafer thickness", f"{WAFER_UM:.0f}", "um")
show("Rough diffusivity", f"{DIFFUSIVITY:.0f}", "cm^2/s")
show("Rough carrier lifetime", f"{LIFETIME_US:.0f}", "us")
show("Diffusion length", f"{diff_um:.0f}", "um")
show("Front density over mean", f"{front_ratio:.4f}")
show("Front-side voltage shift", f"{shift_front * 1e3:+.2f}", "mV")
print("success")
```

Printed output:

```
Temperature: 300 K
Acceptor density: 1.0e+16 cm^-3
Excess density: 1.0e+15 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Dark electron density n0: 1.000e+04 cm^-3
Dark hole density p0: 1.000e+16 cm^-3
Illuminated electron density n: 1.000e+15 cm^-3
Illuminated hole density p: 1.100e+16 cm^-3
Ratio np/ni^2: 1.100e+11
Natural logarithm of ratio: 25.4237
Thermal voltage kT/q: 25.852 mV
Implied voltage: 0.6573 V
Implied voltage, converted: 657.3 mV
Splitting from band integrals: 0.657259 V
Formula to same digits: 0.657255 V
Voltage without excess holes: 0.6548 V
Loss from that omission: 2.46 mV
Slope dV/d ln(excess): 28.20 mV
Shift for excess +10 percent: +2.70 mV
Shift for ni +5 percent: -2.52 mV
Rough Nc at 300 K: 2.9e+19 cm^-3
Rough Nv at 300 K: 2.7e+19 cm^-3
Gap implied by ni, Nc, Nv: 1.125 eV
Rough gap slope: -0.27 meV/K
Voltage slope dV/dT: -2.09 mV/K
Temperature of use: 330 K
Intrinsic density in use: 9.61e+10 cm^-3
Implied voltage in use: 0.594 V
Degeneracy shift: +0.0040 mV
Rough acceptor level: 45 meV
Acceptor level degeneracy: 4
Ionised acceptor fraction: 0.9909
Incomplete-ionisation shift: -0.22 mV
Rough relative permittivity: 11.7
Screening length: 37.3 nm
Gap narrowing over kT: 0.128
Gap-narrowing shift (estimate): -3.3 mV
Rough wafer thickness: 180 um
Rough diffusivity: 30 cm^2/s
Rough carrier lifetime: 200 us
Diffusion length: 775 um
Front density over mean: 1.0179
Front-side voltage shift: +0.50 mV
success
```
